# Quadratic Onset of Field-Driven Bond Breaking for Isotropically Oriented Dipoles: a numerical check

```python
"""Result under test: frozen, isotropic bond dipoles with breaking rate
   k = nu*exp(-(H - p*E*cos(theta))/(kB*T))
have the mean rate k0*sinh(x)/x, where x = p*E/(kB*T) and k0 is the
zero-field rate. The onset in field is therefore quadratic.
H: zero-field barrier (eV); p: effective activation dipole (e nm);
E: applied field (MV/cm); T: temperature (K); nu: attempt frequency (1/s).
Lifetime means the time at which a small fraction of bonds has broken.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

KB = const.k / const.e                     # eV/K
COULOMB = const.e / (4*np.pi*const.epsilon_0) * 1e9   # eV nm
V_PER_NM = 0.1                             # one MV/cm in V/nm

# Round model inputs in the regime of a porous organosilicate dielectric
temperature = 378.0
dipole = 1.2
barrier = 1.85
attempt = 1.0e13
spacing = 30.0                             # nm
voltage = 1.0                              # V
stress = 4.0                               # MV/cm
fraction = 1.0e-3
use = voltage / spacing / V_PER_NM         # MV/cm
kT = KB * temperature


def reduced_field(field, temp=temperature):
    return dipole * field * V_PER_NM / (KB * temp)


def enhancement(x):
    return np.sinh(x) / x


def langevin(x):
    return 1/np.tanh(x) - 1/x


# Directions on the full sphere; the field axis is skew to the grid axes
nodes, node_weights = np.polynomial.legendre.leggauss(64)
phi = 2*np.pi*np.arange(64)/64
sin_polar = np.sqrt(1 - nodes**2)
directions = np.stack([np.outer(sin_polar, np.cos(phi)),
                       np.outer(sin_polar, np.sin(phi)),
                       np.outer(nodes, np.ones(64))], axis=-1)
solid_weights = np.outer(node_weights/2, np.ones(64)/64)
axis = np.array([1.0, 2.0, 2.0]) / 3.0
cosine = directions @ axis


def mean_rate(field, temp=temperature, density=1.0):
    energy = barrier - dipole * field * V_PER_NM * cosine
    rates = attempt * np.exp(-energy / (KB * temp))
    return np.sum(solid_weights * density * rates)


zero_rate = mean_rate(0.0)
unit_field = kT / dipole / V_PER_NM        # field at which x = 1
x_use, x_stress = reduced_field(use), reduced_field(stress)

# Orientation average and field acceleration
for field in (0.05, use, 1.0, 2.5, stress):
    x = reduced_field(field)
    assert abs(mean_rate(field)/zero_rate/enhancement(x) - 1) < 1e-10
    h = 1e-3
    slope = (np.log(mean_rate(field+h)) - np.log(mean_rate(field-h)))/(2*h)
    assert abs(slope - langevin(x)/unit_field) < 1e-4

# Low-field series from orientation moments, and the observed powers
c, y = sp.symbols("c y")
moments = [sp.integrate(c**n, (c, -1, 1))/2 for n in range(5)]
average_series = sum(moments[n]*y**n/sp.factorial(n) for n in range(5))
log_series = sp.series(sp.log(average_series), y, 0, 5).removeO()
assert sp.expand(average_series - (1 + y**2/6 + y**4/120)) == 0
assert sp.expand(log_series - (y**2/6 - y**4/180)) == 0
small = 0.01 * unit_field
rise = [mean_rate(s*small)/zero_rate - 1 for s in (1, 2)]
isotropic_power = np.log2(rise[1]/rise[0])
aligned_rise = [np.expm1(reduced_field(s*small)) for s in (1, 2)]
aligned_power = np.log2(aligned_rise[1]/aligned_rise[0])
assert abs(isotropic_power - 2) < 1e-3
assert abs(aligned_power - 1) < 1e-2

# High-field form and the cone that supplies half of the mean rate
assert abs(np.log(mean_rate(stress)/zero_rate)
           - (x_stress - np.log(2*x_stress))) < 1e-9
cone_share = {}
for x in (x_use, x_stress):
    edge = np.log(np.cosh(x))/x
    inside = quad(lambda q: np.exp(x*(q-1)), edge, 1)[0]
    total = quad(lambda q: np.exp(x*(q-1)), -1, 1)[0]
    assert abs(inside/total - 0.5) < 1e-8
    cone_share[x] = (1-edge)/2

# Apparent activation energy by temperature differences
activation = {}
for field in (use, stress):
    dt = 0.05
    t_hi, t_lo = temperature+dt, temperature-dt
    numeric = -(np.log(mean_rate(field, t_hi)/mean_rate(field, t_lo))
                / (1/(KB*t_hi) - 1/(KB*t_lo)))
    formula = barrier - dipole*field*V_PER_NM*langevin(reduced_field(field))
    assert abs(numeric - formula) < 1e-5
    activation[field] = numeric

# Lifetime from the survival of bonds with frozen orientations
line_nodes, line_weights = np.polynomial.legendre.leggauss(200)


def lifetime(field):
    rates = attempt*np.exp(-(barrier - dipole*field*V_PER_NM*line_nodes)/kT)
    average = np.sum(line_weights*rates)/2

    def excess(log_u):
        time = np.exp(log_u)/average
        broken = -np.sum(line_weights*np.expm1(-rates*time))/2
        return broken/fraction - 1
    log_u = brentq(excess, np.log(fraction/2), np.log(2*fraction))
    return np.exp(log_u)/average


depletion = {}
for field in (use, stress):
    x = reduced_field(field)
    scaled_time = lifetime(field)*mean_rate(field)/fraction
    assert abs(scaled_time - 1 - fraction*x/np.tanh(x)/2) < 1e-4
    depletion[field] = scaled_time - 1

# Straight-line extrapolation of log lifetime from the stress field
h = 0.004
log_slope = np.log(lifetime(stress+h)/lifetime(stress-h))/(2*h)
line_use = lifetime(stress)*np.exp(log_slope*(use-stress))
line_zero = lifetime(stress)*np.exp(-log_slope*stress)
over_use = line_use/lifetime(use)
over_zero = line_zero/lifetime(0.0)
predicted = np.exp(np.log(enhancement(x_use)/enhancement(x_stress))
                   - langevin(x_stress)*(x_use-x_stress))
assert abs(over_use/predicted - 1) < 2e-3
assert abs(over_zero/(2*x_stress/np.e) - 1) < 2e-3
assert over_use > 1

# Residual polar order restores a linear term; nematic order does not
polar = 0.05
polar_density = 1 + 3*polar*cosine
for field in (use, stress):
    x = reduced_field(field)
    ratio = mean_rate(field, density=polar_density)/zero_rate
    assert abs(ratio/(enhancement(x)*(1+3*polar*langevin(x))) - 1) < 1e-10
plus = mean_rate(small, density=polar_density)/zero_rate
minus = mean_rate(-small, density=polar_density)/zero_rate
assert abs((plus-minus)/0.02 - polar) < 1e-5
nematic = 0.1
nematic_density = 1 + 5*nematic*(3*cosine**2-1)/2
plus = mean_rate(small, density=nematic_density)/zero_rate
minus = mean_rate(-small, density=nematic_density)/zero_rate
assert abs((plus-minus)/0.02) < 1e-10
assert abs((plus+minus-2)/0.01**2/2 - (1+2*nematic)/6) < 1e-5
polar_factor = mean_rate(use, density=polar_density)/mean_rate(use)
polar_field = 6*polar*unit_field

# Sizes of other neglected effects
static_eps, optical_eps = 2.7, 2.0
polarizability = 1.0e-3                    # nm^3, change on activation
local_factor = (static_eps+2)/3


def polarization_exponent(field):
    local = local_factor*field*V_PER_NM
    return polarizability*local**2/(2*COULOMB*kT)


gap_use = mean_rate(use/0.9)/mean_rate(use)
gap_stress = mean_rate(stress/0.9)/mean_rate(stress)
hot_factor = mean_rate(use, temperature+10)/mean_rate(use)


def lowering(field, strength):
    force = field*V_PER_NM
    found = minimize_scalar(lambda z: strength/z + force*z,
                            bounds=(1e-3, 50), method="bounded",
                            options={"xatol": 1e-8})
    assert abs(found.fun - 2*np.sqrt(strength*force)) < 1e-7
    return found.fun


schottky = [lowering(f, COULOMB/(4*optical_eps)) for f in (use, stress)]
frenkel = [lowering(f, COULOMB/optical_eps) for f in (use, stress)]
schottky_gain = (schottky[1]-schottky[0])/kT
frenkel_gain = (frenkel[1]-frenkel[0])/kT
dipole_gain = np.log(mean_rate(stress)/mean_rate(use))

electrode_barrier, tunnel_mass = 3.0, 0.5
wave = np.sqrt(2*tunnel_mass*const.m_e*const.e)/const.hbar*1e-9
force = stress*V_PER_NM
width = electrode_barrier/force
tunnel = 2*quad(lambda z: wave*np.sqrt(max(electrode_barrier-force*z, 0)),
                0, width)[0]
assert abs(tunnel/(4*wave*electrode_barrier**1.5/(3*force)) - 1) < 1e-6
residual_barrier = barrier - dipole*stress*V_PER_NM
assert residual_barrier/kT > 10

print(f"Temperature: {temperature:.0f} K; kB*T: {kT:.5f} eV")
print(f"Effective dipole: {dipole:.2f} e nm")
print(f"Zero-field barrier: {barrier:.2f} eV")
print(f"Attempt frequency: {attempt:.1e} 1/s")
print(f"Line spacing: {spacing:.0f} nm; use voltage: {voltage:.1f} V")
print(f"Use field: {use:.4f} MV/cm; stress field: {stress:.1f} MV/cm")
print(f"Field at x = 1: {unit_field:.4f} MV/cm")
print(f"x at use: {x_use:.4f}; at stress: {x_stress:.3f}")
print(f"Zero-field rate: {zero_rate:.3e} 1/s")
print(f"Mean rate at use: {mean_rate(use):.3e} 1/s")
print(f"Mean rate at stress: {mean_rate(stress):.3e} 1/s")
print(f"Enhancement at use: {mean_rate(use)/zero_rate:.4f}")
print(f"Quadratic estimate at use: {1+x_use**2/6:.4f}")
print(f"Aligned-dipole enhancement at use: {np.exp(x_use):.4f}")
print(f"Enhancement at stress: {mean_rate(stress)/zero_rate:.3e}")
print(f"Aligned enhancement at stress: {np.exp(x_stress):.3e}")
print(f"Low-field power, isotropic: {isotropic_power:.4f}")
print(f"Low-field power, aligned: {aligned_power:.4f}")
print(f"Langevin value at use: {langevin(x_use):.4f}")
print(f"Langevin value at stress: {langevin(x_stress):.4f}")
print(f"Log-rate slope at use: {langevin(x_use)/unit_field:.3f} cm/MV")
print(f"Log-rate slope at stress: {langevin(x_stress)/unit_field:.3f} cm/MV")
print(f"Aligned log-rate slope: {1/unit_field:.3f} cm/MV")
print(f"Bonds giving half the rate, use: {100*cone_share[x_use]:.2f} %")
print(f"Bonds giving half the rate, stress: {100*cone_share[x_stress]:.2f} %")
print(f"Activation energy at use: {activation[use]:.4f} eV")
print(f"Activation energy at stress: {activation[stress]:.4f} eV")
print(f"Critical broken fraction: {fraction:.1e}")
print(f"Lifetime at stress: {lifetime(stress)/const.hour:.3f} h")
print(f"Lifetime at use: {lifetime(use)/const.year:.2f} years")
print(f"Lifetime at zero field: {lifetime(0.0)/const.year:.2f} years")
print(f"Straight-line lifetime at use: {line_use/const.year:.2f} years")
print(f"Overestimate at use: factor {over_use:.3f}")
print(f"Overestimate at zero field: factor {over_zero:.3f}")
print(f"Depletion correction at use: {100*depletion[use]:.3f} %")
print(f"Depletion correction at stress: {100*depletion[stress]:.3f} %")
print(f"Assumed residual polar order: {polar:.2f}")
print(f"Linear = quadratic term at: {polar_field:.4f} MV/cm")
print(f"Polar-order rate factor at use: {polar_factor:.4f}")
print(f"Assumed polarizability change: {polarizability:.1e} nm^3")
print(f"Static permittivity: {static_eps:.1f}; optical: {optical_eps:.1f}")
print(f"Polarizability exponent, use: {polarization_exponent(use):.2e}")
print(f"Polarizability exponent, stress: {polarization_exponent(stress):.2e}")
print(f"10 % narrower gap, use: rate factor {gap_use:.3f}")
print(f"10 % narrower gap, stress: rate factor {gap_stress:.3f}")
print(f"10 K hotter at use: rate factor {hot_factor:.3f}")
print(f"Lowest barrier at stress: {residual_barrier:.3f} eV")
print(f"Log gain use to stress, dipoles: {dipole_gain:.2f}")
print(f"Log gain use to stress, Schottky: {schottky_gain:.2f}")
print(f"Log gain use to stress, Poole-Frenkel: {frenkel_gain:.2f}")
print(f"Schottky lowering at stress: {schottky[1]:.3f} eV")
print(f"Poole-Frenkel lowering at stress: {frenkel[1]:.3f} eV")
print(f"Electrode barrier: {electrode_barrier:.1f} eV")
print(f"Tunnelling mass: {tunnel_mass:.1f} electron masses")
print(f"Tunnelling exponent at stress: {tunnel:.2f}")
print(f"Tunnelling probability at stress: {np.exp(-tunnel):.2e}")
print("verified")
```

Printed output:

```
Temperature: 378 K; kB*T: 0.03257 eV
Effective dipole: 1.20 e nm
Zero-field barrier: 1.85 eV
Attempt frequency: 1.0e+13 1/s
Line spacing: 30 nm; use voltage: 1.0 V
Use field: 0.3333 MV/cm; stress field: 4.0 MV/cm
Field at x = 1: 0.2714 MV/cm
x at use: 1.2280; at stress: 14.736
Zero-field rate: 2.160e-12 1/s
Mean rate at use: 2.745e-12 1/s
Mean rate at stress: 1.840e-07 1/s
Enhancement at use: 1.2710
Quadratic estimate at use: 1.2513
Aligned-dipole enhancement at use: 3.4144
Enhancement at stress: 8.517e+04
Aligned enhancement at stress: 2.510e+06
Low-field power, isotropic: 2.0000
Low-field power, aligned: 1.0072
Langevin value at use: 0.3733
Langevin value at stress: 0.9321
Log-rate slope at use: 1.375 cm/MV
Log-rate slope at stress: 3.434 cm/MV
Aligned log-rate slope: 3.684 cm/MV
Bonds giving half the rate, use: 24.87 %
Bonds giving half the rate, stress: 2.35 %
Activation energy at use: 1.8351 eV
Activation energy at stress: 1.4026 eV
Critical broken fraction: 1.0e-03
Lifetime at stress: 1.521 h
Lifetime at use: 11.56 years
Lifetime at zero field: 14.69 years
Straight-line lifetime at use: 50.70 years
Overestimate at use: factor 4.386
Overestimate at zero field: factor 10.836
Depletion correction at use: 0.073 %
Depletion correction at stress: 0.743 %
Assumed residual polar order: 0.05
Linear = quadratic term at: 0.0814 MV/cm
Polar-order rate factor at use: 1.0560
Assumed polarizability change: 1.0e-03 nm^3
Static permittivity: 2.7; optical: 2.0
Polarizability exponent, use: 2.91e-05
Polarizability exponent, stress: 4.19e-03
10 % narrower gap, use: rate factor 1.055
10 % narrower gap, stress: rate factor 4.627
10 K hotter at use: rate factor 4.272
Lowest barrier at stress: 1.370 eV
Log gain use to stress, dipoles: 11.11
Log gain use to stress, Schottky: 11.72
Log gain use to stress, Poole-Frenkel: 23.44
Schottky lowering at stress: 0.537 eV
Poole-Frenkel lowering at stress: 1.073 eV
Electrode barrier: 3.0 eV
Tunnelling mass: 0.5 electron masses
Tunnelling exponent at stress: 62.75
Tunnelling probability at stress: 5.62e-28
verified
```
